# First-order force errors and second-order energy errors in unconverged Kohn-Sham calculations: test program

```python
# Result under test: for orbitals made from an unconverged density, the Kohn-Sham
# energy error dE is second order in the density error, while the Hellmann-Feynman
# force error dF is first order, with |dF| <= sqrt(2*kappa*dE) to leading order.
# kappa = (force constant with frozen orbitals) - (true, relaxed force constant).
# System: silicene, LDA, GTH pseudopotential, plane waves, filled bands.
# The ionic coordinate is the buckling height; the atoms sit at +tau and -tau, so
# that inversion symmetry makes all plane-wave matrices real.
# Internal units: Rydberg and bohr.  Densities are electrons per bohr^3.
import numpy as np
from scipy import constants as const
from scipy.fft import fftn, ifftn, next_fast_len
from scipy.linalg import eigh
from scipy.special import erfc
from pyscf.pbc import gto as pbcgto
from pyscf.dft import libxc

RY = const.physical_constants['Rydberg constant times hc in eV'][0]
BOHR = const.physical_constants['Bohr radius'][0] * 1e10
FORCE = RY / BOHR
STIFF = RY / BOHR**2

lattice_A, buckling_A = 3.87, 0.55
atom_width = 1.3          # bohr, Gaussian width of the starting atomic density
bands = 4                 # doubly filled bands


def lattice_vectors(height_A):
    a = lattice_A / BOHR
    return np.array([[a, 0, 0], [a / 2, a * np.sqrt(3) / 2, 0],
                     [0, 0, height_A / BOHR]])


def atom_position(cell, buckling):
    return (cell[0] + cell[1]) / 6 + np.array([0, 0, buckling / 2])


base_cell = lattice_vectors(8.0)
base_tau = atom_position(base_cell, buckling_A / BOHR)
reference_cell = pbcgto.M(a=base_cell, unit='B', basis='gth-szv',
                          pseudo='gth-pade', verbose=0,
                          atom=[['Si', tuple(base_tau)], ['Si', tuple(-base_tau)]])
PP = reference_cell._pseudo['Si']
Z = float(sum(PP[0]))
r_loc, n_loc, c_loc = PP[1], PP[2], PP[3]
assert n_loc == 1 and Z == 4


class Crystal:
    def __init__(self, buckling, cutoff=10.0, height_A=8.0, mesh=2):
        self.cell = lattice_vectors(height_A)
        self.volume = abs(np.linalg.det(self.cell))
        recip = 2 * np.pi * np.linalg.inv(self.cell).T
        top = np.ceil(np.sqrt(cutoff) * np.linalg.norm(self.cell, axis=1)
                      / (2 * np.pi)).astype(int) + 1
        box = np.stack(np.meshgrid(*[np.arange(-t, t + 1) for t in top],
                                   indexing='ij'), -1).reshape(-1, 3)
        waves = []
        for i in range(mesh):
            for j in range(mesh):
                partner = ((-i) % mesh, (-j) % mesh)
                if (i, j) > partner:
                    continue
                weight = (1 if (i, j) == partner else 2) / mesh**2
                q = (box + np.array([i / mesh, j / mesh, 0])) @ recip
                keep = np.sum(q * q, axis=1) < cutoff
                waves.append((weight, box[keep], q[keep]))
        span = np.max([np.ptp(m, axis=0) for _, m, _ in waves], axis=0)
        self.shape = tuple(next_fast_len(int(2 * s + 1)) for s in span)
        self.size = int(np.prod(self.shape))
        ints = np.stack(np.meshgrid(*[np.rint(np.fft.fftfreq(n) * n)
                                      for n in self.shape], indexing='ij'), -1)
        self.G = ints @ recip
        self.G2 = np.sum(self.G**2, axis=-1)
        self.inv_G2 = np.zeros(self.shape)
        self.inv_G2[self.G2 > 1e-9] = 1 / self.G2[self.G2 > 1e-9]
        phase = self.G @ atom_position(self.cell, buckling)
        gz = self.G[..., 2]
        # structure factor and its first two derivatives in the buckling height
        self.S = [2 * np.cos(phase), -gz * np.sin(phase),
                  -gz**2 / 2 * np.cos(phase)]
        damp = np.exp(-self.G2 * r_loc**2 / 2)
        short = (2 * np.pi)**1.5 * r_loc**3 * c_loc[0]
        local = damp * (short - 4 * np.pi * Z * self.inv_G2)
        local[0, 0, 0] = short + 2 * np.pi * Z * r_loc**2
        local = 2 * local.ravel() / self.volume
        self.kpoints = []
        for weight, m, q in waves:
            d = (m[:, None, :] - m[None, :, :]) % np.array(self.shape)
            index = np.ravel_multi_index((d[..., 0], d[..., 1], d[..., 2]),
                                         self.shape)
            q2 = np.sum(q * q, axis=1)
            atom = local[index] + self.nonlocal_part(q, q2)
            ionic = [atom * s.ravel()[index] for s in self.S]
            place = np.ravel_multi_index(tuple((m % np.array(self.shape)).T),
                                         self.shape)
            self.kpoints.append((weight, q2, ionic, index, place))
        t = 5e-3
        low, mid, high = [self.ion_energy(buckling + s) for s in (-t, 0, t)]
        self.ion = [mid, (high - low) / (2 * t), (high - 2 * mid + low) / t**2]

    def nonlocal_part(self, q, q2):
        total = np.zeros((len(q), len(q)))
        for l, (r, count, h) in enumerate(PP[5:]):
            if count == 0:
                continue
            assert l <= 1 and count <= 2 - l
            h = np.array(h, dtype=float).reshape(count, count)
            h = np.triu(h) + np.triu(h, 1).T
            g = np.pi**1.25 * np.exp(-q2 * r * r / 2)
            if l == 0:
                p = [4 * np.sqrt(2) * r**1.5 * g,
                     8 * np.sqrt(2 / 15) * r**1.5 * (3 - q2 * r * r) * g][:count]
                p = np.array(p).T / np.sqrt(4 * np.pi)
                total += p @ h @ p.T
            else:
                p = (8 / np.sqrt(3) * r**2.5 * g)[:, None] * q
                total += h[0, 0] * 3 / (4 * np.pi) * p @ p.T
        return 2 * total / self.volume

    def ion_energy(self, buckling):
        eta = 0.5
        tau = atom_position(self.cell, buckling)
        S = 2 * np.cos(self.G @ tau)
        far = 4 * np.pi / self.volume * np.sum(
            np.exp(-self.G2 / (4 * eta**2)) * self.inv_G2 * S**2)
        n = np.stack(np.meshgrid(np.arange(-4, 5), np.arange(-4, 5),
                                 np.arange(-2, 3), indexing='ij'), -1)
        L = n.reshape(-1, 3) @ self.cell
        same = np.linalg.norm(L, axis=1)
        same = same[same > 1e-9]
        cross = np.linalg.norm(L + 2 * tau, axis=1)
        near = 2 * np.sum(erfc(eta * same) / same) \
            + 2 * np.sum(erfc(eta * cross) / cross)
        constant = -4 * eta / np.sqrt(np.pi) - 4 * np.pi / (self.volume * eta**2)
        return Z**2 * (far + near + constant)

    def atomic_density(self, derivative=0):
        f = Z * np.exp(-self.G2 * atom_width**2 / 2) * self.S[derivative]
        return ifftn(f).real * self.size / self.volume

    def integral(self, f):
        return self.volume * np.mean(f)

    def hartree_xc(self, n):
        v_h = ifftn(8 * np.pi * fftn(n) * self.inv_G2).real
        exc, vxc = libxc.eval_xc('lda,vwn', np.maximum(n, 1e-14).ravel(),
                                 spin=0, deriv=1)[:2]
        exc = 2 * exc.reshape(self.shape)
        v_xc = 2 * vxc[0].reshape(self.shape)
        return v_h + v_xc, self.integral(n * (v_h / 2 + exc))

    def density(self, orbitals):
        n = np.zeros(self.shape)
        for (weight, _, _, _, place), c in zip(self.kpoints, orbitals):
            for b in range(bands):
                f = np.zeros(self.size)
                f[place] = c[:, b]
                psi = ifftn(f.reshape(self.shape)) * self.size
                n += 2 * weight * np.abs(psi)**2 / self.volume
        return n

    def measure(self, orbitals):
        """Kohn-Sham energy, Hellmann-Feynman force, frozen force constant."""
        n = self.density(orbitals)
        energy = self.ion[0] + self.hartree_xc(n)[1]
        slope, curvature = self.ion[1], self.ion[2]
        for (weight, q2, ionic, _, _), c in zip(self.kpoints, orbitals):
            energy += 2 * weight * np.sum(c * (q2[:, None] * c + ionic[0] @ c))
            slope += 2 * weight * np.sum(c * (ionic[1] @ c))
            curvature += 2 * weight * np.sum(c * (ionic[2] @ c))
        return energy, -slope, curvature

    def respond(self, n_in):
        """Orbitals in the potential of n_in, Harris-Foulkes energy, band gap."""
        v, e_hxc = self.hartree_xc(n_in)
        v_G = (fftn(v).real / self.size).ravel()
        orbitals, band_sum, tops, bottoms = [], 0.0, [], []
        for weight, q2, ionic, index, _ in self.kpoints:
            H = ionic[0] + v_G[index]
            H[np.diag_indices_from(H)] += q2
            e, c = eigh(H, subset_by_index=[0, bands], overwrite_a=True,
                        check_finite=False)
            orbitals.append(c[:, :bands])
            band_sum += 2 * weight * np.sum(e[:bands])
            tops.append(e[bands - 1])
            bottoms.append(e[bands])
        harris = band_sum - self.integral(v * n_in) + e_hxc + self.ion[0]
        return orbitals, harris, min(bottoms) - max(tops)

    def converge(self, n, tolerance):
        """Anderson mixing to self-consistency."""
        ins, res = [], []
        for _ in range(50):
            orbitals, _, gap = self.respond(n)
            n_out = self.density(orbitals)
            r = n_out - n
            if np.sqrt(self.integral(r * r)) < tolerance:
                return orbitals, n_out, gap
            ins, res = (ins + [n])[-8:], (res + [r])[-8:]
            new = n + 0.5 * r
            if len(ins) > 1:
                dr = np.array([(x - r).ravel() for x in res[:-1]]).T
                dn = np.array([(x - n).ravel() for x in ins[:-1]]).T
                g = np.linalg.lstsq(dr, r.ravel(), rcond=None)[0]
                new = new - ((dn + 0.5 * dr) @ g).reshape(self.shape)
            n = new
        raise AssertionError('self-consistency not reached')


# Converged reference, and converged neighbours at slightly changed buckling.
# The tight convergence and small step resolve the smallest errors studied below.
step = 0.001
tight = 1e-10
height0 = buckling_A / BOHR
base = Crystal(height0)
assert abs(base.ion[0] - 2 * reference_cell.energy_nuc()) < 1e-5
orb0, n0, gap0 = base.converge(base.atomic_density(), tight)
E0, F0, K_frozen = base.measure(orb0)
assert gap0 > 0
assert abs(base.integral(n0) - 2 * bands) < 1e-9
side = []
for sign in (1, -1):
    moved = Crystal(height0 + sign * step)
    orb, n, _ = moved.converge(n0, tight)
    side.append((moved.measure(orb), base.measure(orb), n))
(own_p, frozen_p, n_p), (own_m, frozen_m, n_m) = side
F_difference = -(own_p[0] - own_m[0]) / (2 * step)
assert abs(F_difference - F0) < 5e-5
K_relaxed = -(own_p[1] - own_m[1]) / (2 * step)
kappa = K_frozen - K_relaxed

# Orbitals of the displaced geometries, used at the undisplaced geometry
kappa_energy = (frozen_p[0] + frozen_m[0] - 2 * E0) / step**2
kappa_force = (frozen_p[1] - frozen_m[1]) / (2 * step)
assert kappa > 0
assert abs(kappa_energy / kappa - 1) < 5e-3
assert abs(kappa_force / kappa - 1) < 5e-3

print(f'lattice constant {lattice_A:.2f} A, buckling {buckling_A:.2f} A')
print(f'cutoff 10 Ry = {10*RY:.1f} eV, cell height 8 A, k mesh 2x2')
print(f'plane waves at Gamma: {len(base.kpoints[0][1])}, FFT grid {base.shape}')
print(f'start density: Gaussian width {atom_width*BOHR:.3f} A per atom')
print(f'gap on the k mesh: {gap0*RY:.3f} eV')
print(f'converged energy per cell: {E0*RY:.4f} eV')
print(f'converged force on buckling: {F0*FORCE:.5f} eV/A')
print(f'force from energy differences: {F_difference*FORCE:.5f} eV/A')
print(f'frozen-orbital force constant: {K_frozen*STIFF:.3f} eV/A^2')
print(f'relaxed force constant: {K_relaxed*STIFF:.3f} eV/A^2')
print(f'kappa: {kappa*STIFF:.3f} eV/A^2 = {kappa:.4f} Ry/bohr^2')
print(f'kappa from displaced-orbital energy: {kappa_energy*STIFF:.3f} eV/A^2')
print(f'kappa from displaced-orbital force: {kappa_force*STIFF:.3f} eV/A^2')

# Scaled density error: n_in = n0 + scale * (atomic density - n0)
n_atoms = base.atomic_density()
true_response = (n_p - n_m) / (2 * step)
rigid_response = base.atomic_density(1)
scales = np.array([1.0, 0.3, 0.1, 0.03, 0.01, 0.003])
errors = []
print('scale | KS energy, Harris energy error (meV) | force error,')
print('  with true-response, rigid-atom correction (meV/A)')
for scale in scales:
    n_in = n0 + scale * (n_atoms - n0)
    orb, harris, _ = base.respond(n_in)
    E, F, _ = base.measure(orb)
    dv = base.hartree_xc(base.density(orb))[0] - base.hartree_xc(n_in)[0]
    row = [E - E0, harris - E0, F - F0,
           F - base.integral(dv * true_response) - F0,
           F - base.integral(dv * rigid_response) - F0]
    errors.append(row)
    u = np.array(row) * 1e3 * np.array([RY, RY, FORCE, FORCE, FORCE])
    print(f'{scale:5.3f} | {u[0]:.6f} {u[1]:.6f} | {u[2]:.4f} {u[3]:.7f} {u[4]:.4f}')
errors = np.array(errors)
# Orders from the two smallest scales, where the leading power dominates
last = np.log(np.abs(errors[-2] / errors[-1])) / np.log(scales[-2] / scales[-1])
quadratic = errors[-3:, 3] * FORCE * 1e3 / scales[-3:]**2
print(f'orders below are taken between scales {scales[-2]} and {scales[-1]}')
print(f'order of KS energy error: {last[0]:.3f}')
print(f'order of Harris energy error: {last[1]:.3f}')
print(f'order of force error: {last[2]:.3f}')
print(f'order, true-response correction: {last[3]:.3f}')
print(f'order, rigid-atom correction: {last[4]:.3f}')
print('true-response error / scale^2 at the last three scales (meV/A): '
      + ', '.join(f'{x:.2f}' for x in quadratic))
assert abs(last[0] - 2) < 0.1 and abs(last[1] - 2) < 0.15
assert abs(last[2] - 1) < 0.15
assert abs(last[3] - 2) < 0.2
assert abs(last[4] - 1) < 0.2

# Plain mixing from the atomic density: the bound along a real iteration
print('plain mixing, half of the residual added per step:')
print('step | energy error (meV) | force error, bound (meV/A)')
n_in, tested = n_atoms, 0
for count in range(1, 10):
    orb, _, _ = base.respond(n_in)
    E, F, _ = base.measure(orb)
    dE, dF = E - E0, F - F0
    assert dE > -1e-10
    bound = np.sqrt(2 * kappa * max(dE, 0))
    if 1e-9 < dE < 1e-3:      # leading-order range, above rounding noise
        assert abs(dF) <= 1.05 * bound
        tested += 1
    print(f'{count:4d} | {dE*RY*1e3:.6f} | {dF*FORCE*1e3:.4f} {bound*FORCE*1e3:.4f}')
    n_in = n_in + 0.5 * (base.density(orb) - n_in)
assert tested >= 3
print(f'steps inside the tested range of the bound: {tested}')

k_eV = kappa * STIFF
print(f'at this cutoff, KS energy error 1 meV allows force error up to {1e3*np.sqrt(2e-3*k_eV):.1f} meV/A')
print(f'at this cutoff, force error below 10 meV/A is ensured by KS energy error {1e3*0.01**2/(2*k_eV):.5f} meV')
print(f'at this cutoff, force error below 1 meV/A is ensured by KS energy error {1e3*0.001**2/(2*k_eV):.7f} meV')

# Effect of changing one setting at a time on the force and the first-step errors.
# kappa is not recomputed here; it also depends on the cutoff, rising from 37.6 eV/A^2
# at 10 Ry to 44.1 at 14 Ry and 49.1 at 20 Ry, which tightens the energy tolerances.
print('setting | converged force (eV/A) | first-step errors: meV, meV/A')
variants = [('base', {}), ('cutoff 14 Ry', {'cutoff': 14.0}),
            ('cell height 11 A', {'height_A': 11.0}), ('k mesh 4x4', {'mesh': 4})]
for name, change in variants:
    system = base if not change else Crystal(height0, **change)
    start = system.atomic_density()
    first = system.measure(system.respond(start)[0])
    final = (E0, F0) if not change else \
        system.measure(system.converge(start, 1e-6)[0])
    print(f'{name} | {final[1]*FORCE:.4f} | {(first[0]-final[0])*RY*1e3:.2f}, '
          f'{(first[1]-final[1])*FORCE*1e3:.1f}')
print('checks complete')
```

It prints:

```
lattice constant 3.87 A, buckling 0.55 A
cutoff 10 Ry = 136.1 eV, cell height 8 A, k mesh 2x2
plane waves at Gamma: 387, FFT grid (15, 15, 30)
start density: Gaussian width 0.688 A per atom
gap on the k mesh: 1.550 eV
converged energy per cell: -211.1720 eV
converged force on buckling: -0.57226 eV/A
force from energy differences: -0.57220 eV/A
frozen-orbital force constant: 40.677 eV/A^2
relaxed force constant: 3.044 eV/A^2
kappa: 37.633 eV/A^2 = 0.7746 Ry/bohr^2
kappa from displaced-orbital energy: 37.633 eV/A^2
kappa from displaced-orbital force: 37.633 eV/A^2
scale | KS energy, Harris energy error (meV) | force error,
  with true-response, rigid-atom correction (meV/A)
1.000 | 656.020644 -2234.956952 | 1470.5949 -11.1255908 11.5800
0.300 | 51.381398 -146.547512 | 401.8165 -0.5542105 26.7622
0.100 | 5.211539 -11.801384 | 128.6620 0.0109185 12.8124
0.030 | 0.448896 -0.824740 | 37.9415 0.0049744 4.4309
0.010 | 0.049162 -0.081838 | 12.5787 0.0007156 1.5441
0.003 | 0.004401 -0.007024 | 3.7662 0.0000700 0.4708
orders below are taken between scales 0.01 and 0.003
order of KS energy error: 2.004
order of Harris energy error: 2.039
order of force error: 1.002
order, true-response correction: 1.931
order, rigid-atom correction: 0.987
true-response error / scale^2 at the last three scales (meV/A): 5.53, 7.16, 7.78
plain mixing, half of the residual added per step:
step | energy error (meV) | force error, bound (meV/A)
   1 | 656.020644 | 1470.5949 7026.8262
   2 | 45.662195 | 83.5966 1853.8682
   3 | 4.550640 | -29.8762 585.2436
   4 | 0.649801 | -17.8869 221.1519
   5 | 0.120408 | -6.7528 95.1980
   6 | 0.025849 | -2.2423 44.1087
   7 | 0.005958 | -0.7191 21.1765
   8 | 0.001421 | -0.2335 10.3422
   9 | 0.000345 | -0.0787 5.0982
steps inside the tested range of the bound: 7
at this cutoff, KS energy error 1 meV allows force error up to 274.3 meV/A
at this cutoff, force error below 10 meV/A is ensured by KS energy error 0.00133 meV
at this cutoff, force error below 1 meV/A is ensured by KS energy error 0.0000133 meV
setting | converged force (eV/A) | first-step errors: meV, meV/A
base | -0.5723 | 656.02, 1470.6
cutoff 14 Ry | -0.4885 | 615.02, 1400.5
cell height 11 A | -0.5717 | 671.40, 1502.2
k mesh 4x4 | -0.4707 | 818.87, 1544.3
checks complete
```
